# Wagner's Oxide Growth Constant from Metal and Oxygen Self-Diffusivities, part 2

An oxide M\(_a\)O\(_b\) of volume \(V\) per formula unit grows on a metal by diffusion of its ions. We seek its growth constant \(k\) in terms of tracer diffusivities. The scale has thickness \(X\) at time \(t\), and

\[
\frac{dX}{dt}=\frac{k}{X},\qquad k=\tilde D\,(\delta_{\rm out}-\delta_{\rm in}).
\tag{2}
\]

The first relation defines \(k\), so \(X^2=2kt\) from zero thickness; the convention \(X^2=k't\) has \(k'=2k\). The second holds for the opening case: MO with immobile oxygen and doubly charged metal vacancies balanced by holes. Here \(\delta\) is the vacant fraction of metal sites, "in" and "out" mean the metal and gas faces, and vacancy-hole pairs diffuse with

\[
\tilde D=3\,t_e D_V .
\tag{1}
\]

\(D_V\) is the vacancy diffusivity and \(t_e\) the electronic share of the conductivity. At oxygen pressure \(p\), with mass-action constant \(K\),

\[
\delta\,(2\delta)^2=K p^{1/2}\quad\Rightarrow\quad \delta\propto p^{1/6},
\qquad d\delta=\tfrac16\,\delta\; d\ln p .
\tag{4}
\]

Equation (2) neglects vacancy storage and the metal deficit of new oxide. The time-dependent calculation of Section 2 includes both by following a growing scale.

The response diffusivity \(D_\sigma\) gives an ion under force \(f_x\) the drift velocity \(D_\sigma f_x/k_BT\). For dilute metal vacancies \(D_{\sigma,M}=D_V\delta\). The conductivity of ions of charge \(z_ie\) is

\[
\sigma_i=\frac{c_iz_i^2e^2D_{\sigma,i}}{k_BT},\qquad
c_M=\frac aV,\quad c_O=\frac bV ,
\tag{13}
\]

and \(\sigma_{\rm ion}=\sigma_M+\sigma_O\). With each species driven only by its own gradient and no net current,

\[
k=\frac12\int_{p_{\rm in}}^{p_{\rm out}}t_e\left[\frac ba D_{\sigma,M}+D_{\sigma,O}\right]d\ln p .
\tag{14}
\]

A direct linear solution confirmed the weight \(b/a\). The growth rate \(R\), in formula units per area and time, is uniform through the scale and driven by the gradient of \(\mu_O\), the chemical potential of oxygen atoms.

### 11. Why a tracer moves less than its jumps suggest

A tracer measures the spread of marked atoms, not their response to a force. After a marked ion has jumped into a vacancy, the vacancy sits just behind it, and the next jump is more likely than average to undo the last one. The tracer diffusivity is then

\[
D^*=f\,D_\sigma,\qquad f<1 .
\tag{15}
\]

To find \(f\), let the tracer make \(n\) jumps of length \(d\). Its mean square displacement is \(nd^2\) plus twice the sum of all products of different jumps. Let \(c=\langle\cos\theta\rangle\) be the mean cosine between successive jumps. On the fcc lattice the jump direction is a twofold axis, so the mean next jump lies along the last one, and the mean cosine between jumps \(m\) apart is \(c^m\). For large \(n\),

\[
f=1+2\sum_{m=1}^{\infty}c^m=1+\frac{2c}{1-c}=\frac{1+c}{1-c}.
\tag{16}
\]

The immediate return alone gives \(c=-1/12\), since the vacancy has twelve neighbours, and hence \(f=11/13\approx0.85\). The vacancy may also wander and come back later, from any side.

To include this, put the tracer at the origin and the vacancy at site \(\mathbf s\). Let \(\hat{\mathbf d}\) be the unit vector from the tracer to the vacancy just after their exchange. Let \(u(\mathbf s)\) be the mean of \(\hat{\mathbf s}'\cdot\hat{\mathbf d}\), where \(\mathbf s'\) is the site from which the vacancy next exchanges with the tracer. One step of the vacancy gives

\[
u(\mathbf s)=\frac1{12}\sum_{\mathbf n\neq0}u(\mathbf n)+\frac1{12}\,\hat{\mathbf s}\cdot\hat{\mathbf d}\;\big[\mathbf s\ \text{next to the tracer}\big],
\]

where \(\mathbf n\) runs over the neighbours of \(\mathbf s\). A vacancy that never returns contributes zero. The tracer's last jump was along \(-\hat{\mathbf d}\) and its next is along \(\hat{\mathbf s}'\), so \(c=-u(\mathbf d)\). Solving these equations on finite clusters and extrapolating in size gives \(f=0.7815\), which corresponds to \(c\approx-0.123\). In a rocksalt oxide the metal and oxygen sublattices are both fcc, so both share this value if both move by dilute, non-interacting vacancies.

The claim that the force response follows \(D_\sigma\) and not \(D^*\) can be tested by simulation. A periodic cell of 108 fcc sites held one vacancy, and a weak force acted along one axis. Over 6000 copies of 4000 jumps each, the diffusivity obtained from the drift was 0.997 of that from the collective displacement of all atoms. The tracer diffusivity was 0.802 of the drift value. This lies 2.6 % above 0.7815. The small cell accounts for 1.2 %: for a periodic cell of 108 sites the exact ratio is 0.791. A vacancy that would escape in an infinite crystal comes back across the periodic boundary, and these extra returns slightly favour the side in front of the atom, which makes \(c\) less negative. The excess of 0.009 is close to 1/107, one over the number of atoms in the cell. The remaining 1.4 % is compatible with the statistical error of the drift, which is about 1 %.

In general \(D^*/D_\sigma\) is called the Haven ratio \(H\). It equals \(f\) for the dilute vacancies treated here. Another jump mechanism, or defects that bind to each other, can give another value.

### 12. The converted formula and its limits

Combining (14) with \(D_{\sigma,i}=D_i^*/H_i\) gives

\[
k=\frac12\int_{p_{\rm in}}^{p_{\rm out}}t_e\left[\frac ba\,\frac{D_M^*}{H_M}+\frac{D_O^*}{H_O}\right]d\ln p .
\tag{17}
\]

For an electronically conducting oxide \(t_e\to1\). Tracer data must be divided by \(H\). If \(H\) is below 1 and has the same value for both ions throughout the scale, leaving it out makes \(k\) too small by the factor \(H\).

If \(p_{\rm in}\) is held fixed and \(t_e=1\), differentiating with respect to the upper limit gives

\[
\frac{dk}{d\ln p_{\rm out}}=\frac12\left[\frac ba\,\frac{D_M^*}{H_M}+\frac{D_O^*}{H_O}\right]_{p_{\rm out}} .
\]

Growth rates at several gas pressures thus yield the combined diffusivity at the gas face, but they do not separate metal from oxygen.

Return to MO with doubly charged metal vacancies, and let oxygen move by vacancies of its own. The product of the two vacancy fractions is fixed at a given temperature, because removing one M²⁺ and one O²⁻ together does not involve the gas. So while metal vacancies and holes dominate the charge balance, \(D_M^*\propto p^{1/6}\) and \(D_O^*\propto p^{-1/6}\). With \(t_e=1\) and \(H=f\) for both ions, the integrals in (17) are elementary:

\[
k=\frac3f\left[D_M^*({\rm out})-D_M^*({\rm in})\right]
+\frac3f\left[D_O^*({\rm in})-D_O^*({\rm out})\right].
\tag{18}
\]

With \(D_M^*=fD_V\delta\) and immobile oxygen this is \(3D_V(\delta_{\rm out}-\delta_{\rm in})\), the opening result. The metal diffusivity is largest at the gas face and the oxygen diffusivity at the metal face. The fluxes need not vary as strongly, because the gradient of \(\mu_O\) adjusts to keep the total growth rate \(R\) uniform.

### 13. Worked example

The example is a model rocksalt monoxide at 1500 K, where \(k_BT=0.1293\) eV. The oxygen pressure is 160 Torr at the gas face and \(3\times10^{-5}\) Torr at the metal. At the gas face \(D_M^*=5\times10^{-11}\) cm²/s, \(D_O^*=10^{-17}\) cm²/s and \(\delta=2\times10^{-4}\). The volume per formula unit is 0.0182 nm³ and the hole mobility 0.5 cm²/Vs.

The sixth root of the pressure ratio is \((5.33\times10^6)^{1/6}=13.2\). At the metal face, then, \(D_M^*=3.78\times10^{-12}\) cm²/s and \(D_O^*=1.32\times10^{-16}\) cm²/s. Equation (18) gives

\[
k\approx\frac{3(5.00-0.378)\times10^{-11}}{0.7815}\ {\rm cm^2/s}
=1.77\times10^{-10}\ {\rm cm^2/s}.
\]

The oxygen term supplies a fraction \(2.6\times10^{-6}\) of this. In the other convention \(k'=3.55\times10^{-10}\) cm²/s. After 10 h,

\[
X=\sqrt{2(1.774\times10^{-10})(3.6\times10^4)}\ {\rm cm}=35.7\ \mu{\rm m}.
\]

Omitting \(f\) would give \(k=1.39\times10^{-10}\) cm²/s, which is 22 % below the value with \(f\).

The limit \(t_e=1\) can be checked with the same inputs. At the gas face

\[
\sigma_{\rm ion}\approx\frac{4e^2D_M^*}{fVk_BT}=1.7\times10^{-5}\ {\rm S/cm},\qquad
\sigma_h=\frac{2\delta}{V}\,e\times0.5\ {\rm cm^2/Vs}=1.8\ {\rm S/cm},
\]

so \(1-t_e\approx10^{-5}\). The metal-ion and hole conductivities both vary as \(p^{1/6}\), so electrons dominate through the whole scale.

As a test of the route through chemical diffusion, \(D_V=D_M^*/(f\delta)=3.2\times10^{-7}\) cm²/s gives \(\tilde D=9.6\times10^{-7}\) cm²/s. The time-dependent calculation of Section 2 then yields \(k=1.775\times10^{-10}\) cm²/s, against \(1.774\times10^{-10}\) from (17). Because \(D_V\) was obtained from \(D_M^*\) with the same \(f\), this tests the transport theory and not the value of \(f\).

### 14. How far neglected effects move the number

**Grain boundaries.** Suppose boundaries of width \(w=1\) nm conduct metal ions 1000 times better than the lattice, and columnar grains are \(\ell=20\) µm across. For square columns the boundary fraction of a cross-section is about \(2w/\ell=10^{-4}\), so transport rises by \(10^{-4}\times1000=10\) %. The estimate is proportional to the assumed ratio and inversely proportional to the grain size.

**Donor impurities.** Let a fraction \(A=5\times10^{-5}\) of metal sites hold ions with one extra positive charge, and suppose that this fraction is the same throughout the scale. In a real scale it need not be, since impurity ions may move faster or slower than the metal ions. The charge balance becomes \(2\delta=h+A\), where \(h\) is the number of holes per formula unit. With \(D_V\) and the mass-action constant held fixed, \(k\) rises by 25 %. The cause is visible for small \(A\). Linearizing \(\delta(2\delta-A)^2=4\delta_0^3\) about the pure value \(\delta_0\) gives \(\delta\approx\delta_0+A/3\) at every pressure. Equation (14), with \(t_e=1\) and \(D_{\sigma,M}=D_V\delta\), holds with donors present and then adds

\[
\frac{D_VA}{6}\ln\frac{p_{\rm out}}{p_{\rm in}}
=\frac{(3.2\times10^{-7})(5\times10^{-5})(15.5)}{6}\ {\rm cm^2/s}
\approx4.1\times10^{-11}\ {\rm cm^2/s},
\]

or 23 % of \(k\). The linear estimate is crude near the metal, where \(A\) exceeds the pure vacancy fraction \(1.5\times10^{-5}\).

**Charge of the vacancy.** If each vacancy holds one hole, mass action gives \(D_M^*\propto p^{1/4}\). With \(D_M^*\) at the gas face and both pressures held fixed, \(k\) falls by 29 %, because the diffusivity drops faster towards the metal.

**Interaction of defects.** The Debye length is 1.1 nm at the gas face and 4.1 nm at the metal face, for an assumed relative permittivity of 12. Both are tiny beside 36 µm, so local neutrality is sound. The ideality of the defects is not. The Bjerrum length, at which two elementary charges interact with energy \(k_BT\), is 0.93 nm. In linear Debye-Hückel theory the surrounding charges lower the energy of a doubly charged vacancy, treated as a point charge, by

\[
\frac{4\times0.93}{2\times1.14}\,k_BT\approx1.6\,k_BT .
\]

This is too large for the linear theory to be accurate, but it shows that interactions cannot be dismissed. At short range the attraction is stronger still: a hole on a metal site next to the vacancy, 0.30 nm away, is bound by about \(2\times0.93/0.30\approx6\,k_BT\) in a bare Coulomb estimate, so a sizeable part of the vacancies at the gas face may hold one hole. Interactions thus put both the \(p^{1/6}\) law and the value \(H=f\) in doubt. Equation (17) does not need either of them, provided that \(D^*(p)\) and \(H\) are known for the actual oxide.

### 15. Beside a real scale

The parameters are rough typical values for NiO growing on nickel near 1500 K, a metal-deficient oxide that conducts by holes and grows mainly by outward transport of nickel. The gas pressure is about that of oxygen in air. The least certain input is the oxygen diffusivity, which may be wrong by orders of magnitude; it would have to be nearly 4000 times larger to supply 1 % of the growth. Real scales break the assumption of a pure crystal without boundaries. For the impurity content and grain structure assumed above, that moves \(k\) by about 25 % and 10 %. Finer grains or a larger boundary diffusivity would move it further. The boundary ratio of 1000 is an assumed value and may well be several times larger in NiO at this temperature; a ratio of 5000 would add 50 % for the same grains. If part of the vacancies hold a hole, the pressure exponent lies between \(1/6\) and \(1/4\), and \(k\) is lower by up to 29 %. The computed 36 µm is therefore a result of the model and not a prediction at the level of its printed digits.

The formula itself fails under other conditions. If a reaction at an interface is slow compared with diffusion, as may happen in a thin scale, the pressures at the faces are no longer the equilibrium ones and growth need not be parabolic. Cracks and pores open paths that the integral does not contain. If electrons do not dominate, \(t_e\) must stay inside the integral, and a coupling between ionic and electronic fluxes can matter. The numerical output that follows lists the values used here.

## Table of computed values

```
metal weight b/a in M2O3, direct solution: 1.5000
fcc correlation factor f, linear solve: 0.7815
D*/D_sigma from simulation: 0.802
drift / collective diffusivity, simulation: 0.997
temperature: 1500 K
kT: 0.1293 eV
oxygen pressure, gas side: 160 Torr
oxygen pressure, metal side: 3.0e-05 Torr
D_M* gas side: 5.00e-11 cm2/s
D_M* metal side: 3.78e-12 cm2/s
D_O* gas side: 1.00e-17 cm2/s
D_O* metal side: 1.32e-16 cm2/s
vacancy site fraction, gas side: 2.00e-04
vacancy site fraction, metal side: 1.51e-05
vacancy diffusivity D_V: 3.199e-07 cm2/s
vacancy-hole pair diffusivity: 9.597e-07 cm2/s
volume per formula unit: 0.0182 nm3
hole mobility: 0.50 cm2/Vs
relative permittivity: 12
ionic conductivity, gas side: 1.74e-05 S/cm
hole conductivity, gas side: 1.76e+00 S/cm
k (X^2 = 2kt): 1.774e-10 cm2/s
k' = 2k (X^2 = k't): 3.549e-10 cm2/s
k from growing-scale calculation: 1.775e-10 cm2/s
k if f is omitted: 1.387e-10 cm2/s
k / D_M* at gas side: 3.549
oxygen share of growth: 2.6e-06
growth time: 10 h
scale thickness: 35.7 micrometre
neglected: 1 - t_e at gas side: 9.9e-06
neglected: vacancy storage and deficit: +0.0138 %
same effect at delta 0.004 to 0.05: +3.60 %
boundary width, assumed: 1 nm
boundary/lattice diffusivity, assumed: 1000
grain size, assumed: 20 micrometre
neglected: grain boundaries: +10 %
donor site fraction, assumed: 5.0e-05
neglected: donors change k by: +25.2 %
singly charged vacancies change k by: -29 %
Debye length, gas side: 1.14 nm
Debye length, metal side: 4.15 nm
Bjerrum length: 0.93 nm
Debye-Hueckel energy of a vacancy: 1.6 kT
```
